# Paired Davidson iteration for the Bethe–Salpeter eigenproblem and its missed roots: a program that tests the result

```python
# Paired Davidson for the singlet BSE  Mp P = w Q, Mm Q = w P  (Mp=A+B, Mm=A-B > 0,
# P=X+Y, Q=X-Y, P.Q=1) with one basis V for P and Q.  Under test: Ritz roots are upper
# bounds and monotone; the diagonal correction is
#   dP=-(dm rp + w rm)/(dp dm - w^2), dQ=-(w rp + dp rm)/(dp dm - w^2);
# irreps absent from the guess are never reached if the preconditioner commutes with the
# D3h irrep projectors.  That holds for the gaps delta=e_a-e_i and for diag Mp, diag Mm in
# mirror-adapted orbitals; rotated degenerate orbitals mix A1 with A2 only.  Noise in a
# seed can be amplified from the first iterations on.
# Sylvester inertia counts missed roots.
# System: BF3, 6-31G, BSE on linearised G0W0@HF, static RPA W. Atomic units inside.
import numpy as np, scipy.linalg as sl, sympy as sp
from scipy.constants import physical_constants
from pyscf import gto, scf
EV = physical_constants['Hartree energy in eV'][0]
rng = np.random.default_rng(1)

bond = 1.31
atoms = [('B', (0, 0, 0))] + [('F', (bond*np.cos(2*np.pi*k/3), bond*np.sin(2*np.pi*k/3), 0)) for k in range(3)]
mol = gto.M(atom=atoms, basis='6-31g', verbose=0)
mf = scf.RHF(mol); mf.chkfile = None; mf.conv_tol = 1e-11; mf.kernel()
assert mf.converged
e, C, S = mf.mo_energy.copy(), mf.mo_coeff.copy(), mol.intor('int1e_ovlp')
nmo, nocc, ncore = len(e), mol.nelectron//2, 4
nvir, nval = nmo-nocc, nocc-ncore
n = nval*nvir

# ---- D3h elements C3^k sv^s sh^h in the AO basis (s and p shells)
def ao_rep(R):
    xyz, sli, lab = mol.atom_coords(), mol.aoslice_by_atom()[:, 2:], mol.ao_labels(fmt=None)
    T = np.zeros((nmo, nmo))
    for a in range(mol.natm):
        b = np.argmin(np.linalg.norm(xyz - R@xyz[a], axis=1))
        for i in range(sli[a, 0], sli[a, 1]):
            j = i - sli[a, 0] + sli[b, 0]
            if lab[i][2].endswith('s'): T[j, i] = 1
            elif lab[i][3] == 'x': T[j:j+3, i:i+3] = R
    assert abs(T.T@S@T - S).max() < 1e-9
    return T
def cart(k, s, h):
    c, t = np.cos(2*np.pi*k/3), np.sin(2*np.pi*k/3)
    return np.array([[c, -t, 0], [t, c, 0], [0, 0, 1]])@np.diag([1, (-1)**s, (-1)**h])
ops = [(k, s, h) for k in range(3) for s in range(2) for h in range(2)]
Tao = {g: ao_rep(cart(*g)) for g in ops}
pairs = [p for p in range(ncore, nmo-1) if e[p+1]-e[p] < 1e-6]
for p in pairs:   # adapt degenerate orbitals to the mirror y -> -y (odd partner first)
    blk = C[:, p:p+2].T@S@Tao[0, 1, 0]@C[:, p:p+2]
    C[:, p:p+2] = C[:, p:p+2]@np.linalg.eigh((blk+blk.T)/2)[1]
exact_vals = np.array([0, 1, -1, .5, -.5, np.sqrt(3)/2, -np.sqrt(3)/2])
U, Rp = {}, {}
for g in ops:
    u = C[:, ncore:].T@S@Tao[g]@C[:, ncore:]
    U[g] = exact_vals[np.argmin(abs(u[..., None]-exact_vals), axis=-1)]
    assert abs(u-U[g]).max() < 1e-6
    Rp[g] = np.kron(U[g][:nval, :nval], U[g][nval:, nval:])
chiE = lambda k, s: 0.0 if s else 2*np.cos(2*np.pi*k/3)
chi = {"A1'": lambda k, s, h: 1, "A2'": lambda k, s, h: (-1)**s, "E'": lambda k, s, h: chiE(k, s),
       'A1"': lambda k, s, h: (-1)**(s+h), 'A2"': lambda k, s, h: (-1)**h,
       'E"': lambda k, s, h: chiE(k, s)*(-1)**h}
dim = {G: round(chi[G](0, 0, 0)) for G in chi}
proj = {G: dim[G]/12*sum(chi[G](*g)*Rp[g] for g in ops) for G in chi}
I = np.eye(n)
assert abs(sum(proj.values())-I).max() < 1e-12
assert all(abs(P@P-P).max() < 1e-12 for P in proj.values())
orb_irrep = lambda p: max(chi, key=lambda G: dim[G]*sum(chi[G](*g)*U[g][p-ncore, p-ncore] for g in ops))
dark = I - proj["E'"] - proj['A2"']

def paired_solve(mp, mm):
    L = np.linalg.cholesky(mm)
    w2, c = np.linalg.eigh(L.T@mp@L)
    assert w2[0] > 0
    w = np.sqrt(w2); u = L@c/np.sqrt(w)
    return w, u, mp@u/w

# ---- RPA screening, G0W0, BSE matrices
eri = np.einsum('pqrs,pi,qj,rk,sl->ijkl', mol.intor('int2e'), C, C, C, C, optimize=True)
gap0 = (e[None, nocc:]-e[:nocc, None]).ravel()
v_ov = eri[:, :, :nocc, nocc:].reshape(nmo*nmo, -1)
Kov = eri[:nocc, nocc:, :nocc, nocc:].reshape(len(gap0), -1)
Om, XpY, _ = paired_solve(np.diag(gap0)+4*Kov, np.diag(gap0))
rho = v_ov@XpY
Wc = -4*(rho/Om)@rho.T
assert abs(Wc + 4*v_ov@np.linalg.solve(np.diag(gap0)+4*Kov, v_ov.T)).max() < 1e-9
W = eri + Wc.reshape(eri.shape)
rho = rho.reshape(nmo, nmo, -1)
sgn = np.where(np.arange(nmo) < nocc, 1.0, -1.0)
def sigma(p, x):
    den = x - e[:, None] + sgn[:, None]*Om[None, :]
    return 2*np.sum(rho[p]**2/den), -2*np.sum(rho[p]**2/den**2)
mid, vh = (e[nocc-1]+e[nocc])/2, v_ov.reshape(nmo, nmo, -1)[nocc-1]
quad = 0.0
for t, wt in zip(*np.polynomial.legendre.leggauss(80)):
    nu = (1+t)/(1-t)
    wq = -np.einsum('qx,xq->q', vh, np.linalg.solve(np.diag((gap0**2+nu**2)/(4*gap0))+Kov, vh.T))
    quad -= wt*2/(1-t)**2/np.pi*np.sum(wq*(mid-e)/((mid-e)**2+nu**2))
assert abs(quad-sigma(nocc-1, mid)[0]) < 1e-5
qp = np.array([e[p]+sigma(p, e[p])[0]/(1-sigma(p, e[p])[1]) for p in range(nmo)])
for p in pairs:
    assert abs(qp[p]-qp[p+1]) < 1e-6
    qp[p:p+2] = qp[p:p+2].mean()
o, v = slice(ncore, nocc), slice(nocc, nmo)
def build(en, w):
    gap = (en[None, v]-en[o, None]).ravel()
    coul = 2*eri[o, v, o, v].reshape(n, n)
    A = np.diag(gap)+coul-w[o, o, v, v].transpose(0, 2, 1, 3).reshape(n, n)
    B = coul-w[o, v, o, v].transpose(0, 3, 2, 1).reshape(n, n)
    return gap, A+B, A-B
g0, hp, hm = build(e, eri)      # unscreened limit against AO Coulomb/exchange builds
z = rng.normal(size=n); D = C[:, o]@z.reshape(nval, nvir)@C[:, v].T
J, Kx = mf.get_jk(mol, D+D.T, hermi=0)
assert abs(hp@z - g0*z - (C[:, o].T@(2*J-Kx)@C[:, v]).ravel()).max() < 1e-8
J, Kx = mf.get_jk(mol, D-D.T, hermi=0)
assert abs(hm@z - g0*z + (C[:, o].T@Kx@C[:, v]).ravel()).max() < 1e-8
delta, Mp, Mm = build(qp, W)
comm = lambda M, gs: max(abs(Rp[g]@M-M@Rp[g]).max() for g in gs)
assert comm(Mp, ops) < 1e-7 and comm(Mm, ops) < 1e-7
avg = lambda M: sum(Rp[g].T@(M+M.T)@Rp[g] for g in ops)/24
Mp, Mm = avg(Mp), avg(Mm)
dp, dm = np.diag(Mp).copy(), np.diag(Mm).copy()
c_gap, c_diag = comm(np.diag(delta), ops), comm(np.diag(dp), ops)
assert c_gap < 1e-12 and c_diag > 1e-3 and comm(np.diag(dp), ops[:4]) < 1e-12
dip_raw = np.einsum('xpq,pi,qa->iax', mol.intor('int1e_r'), C[:, o], C[:, v]).reshape(n, 3)
dip = np.column_stack([proj["E'"]@dip_raw[:, :2], proj['A2"']@dip_raw[:, 2]])
assert abs(dip-dip_raw).max() < 1e-8      # x, y transform as E', z as A2"
z_noisy = (dip_raw - dark@dip_raw)[:, 2]  # z dipole that keeps its numerical noise in E'

# ---- which projectors the diagonal conserves: adapted and rotated degenerate orbitals
pcomm = lambda M, G: abs(proj[G]@M-M@proj[G]).max()
c_adapt = max(pcomm(np.diag(d), G) for d in (dp, dm) for G in chi)
assert c_adapt < 1e-12
blocks = []
for p in (p for p in pairs if p < nocc and orb_irrep(p) == "E'"):
    for q in (q for q in pairs if q >= nocc and orb_irrep(q) == "E'"):
        idx = [(p+s-ncore)*nvir+q+t-nocc for s in range(2) for t in range(2)]
        sub = np.ix_(idx, idx)
        a1, a2, ee = (np.trace(proj[G][sub]@Mp[sub])/dim[G] for G in ("A1'", "A2'", "E'"))
        assert abs(dp[idx]-np.array([a1+ee, a2+ee, a2+ee, a1+ee])/2).max() < 1e-12
        blocks.append((abs(a1-a2), a1, a2, ee, dp[idx]))
_, a1, a2, ee, dblk = max(blocks, key=lambda x: x[0])
theta, rot_occ = np.pi/8, np.eye(nval)
for p in (p for p in pairs if p < nocc):
    rot_occ[p-ncore:p-ncore+2, p-ncore:p-ncore+2] = [[np.cos(theta), -np.sin(theta)], [np.sin(theta), np.cos(theta)]]
Rot = np.kron(rot_occ, np.eye(nvir))
dp_rot, dm_rot = np.diag(Rot.T@Mp@Rot).copy(), np.diag(Rot.T@Mm@Rot).copy()
c_rot = {G: pcomm(Rot@np.diag(dp_rot)@Rot.T, G) for G in chi}
assert all(c_rot[G] > 1e-4 if dim[G] == 1 else c_rot[G] < 1e-12 for G in chi)
GAPS, DIAG, ROTATED = (delta, delta, I), (dp, dm, I), (dp_rot, dm_rot, Rot)

# ---- exact reference
H = np.block([[(Mp+Mm)/2, (Mp-Mm)/2], [-(Mp-Mm)/2, -(Mp+Mm)/2]])
ev = np.linalg.eigvals(H); assert abs(ev.imag).max() < 1e-8
wex = np.sort(ev.real)[n:]
wch, Pex, Qex = paired_solve(Mp, Mm)
assert abs(wch-wex).max() < 1e-9 and abs(Pex.T@Qex-I).max() < 1e-9
label = lambda P, Q: max(chi, key=lambda G: P@proj[G]@Q)
lex = [label(Pex[:, j], Qex[:, j]) for j in range(n)]
fex = 4/3*wch*np.sum((dip.T@Pex)**2, axis=0)
f_raw = 4/3*wch*np.sum((dip_raw.T@Pex)**2, axis=0)
Mpi, Mmi = np.linalg.inv(Mp), np.linalg.inv(Mm)
assert abs(np.sum(fex/wch**2)-4/3*np.trace(dip.T@Mpi@dip)) < 1e-8
assert max(f_raw[j] for j in range(40) if lex[j] not in ("E'", 'A2"')) < 1e-12 and f_raw[0] < 1e-12
def inertia(s):
    return int(np.sum(np.linalg.eigvalsh(sl.ldl(np.block([[Mp, -s*I], [-s*I, Mm]]))[1]) < 0))

def precondition(rp, rm, w, a, b):
    den = a*b - w*w
    den = np.where(abs(den) < 1e-4, np.where(den < 0, -1e-4, 1e-4), den)
    return -(b*rp+w*rm)/den, -(w*rp+a*rm)/den
def extend(V, cands):
    new = 0
    for t in cands:
        if np.linalg.norm(t) < 1e-14: continue
        t = t/np.linalg.norm(t)
        t = t - V@(V.T@t)
        if np.linalg.norm(t) > 1e-4:
            t = t/np.linalg.norm(t); t = t - V@(V.T@t)
            V = np.column_stack([V, t/np.linalg.norm(t)]); new += 1
    return V, new
def davidson(seeds, k, diag, tol=1e-5):
    # diag = (d+, d-, R): diagonals taken in the pair basis given by the columns of R
    V, new = extend(np.zeros((n, 0)), seeds.T)
    sp_, sm_, last, hist = np.zeros((n, 0)), np.zeros((n, 0)), None, []
    for it in range(100):
        sp_ = np.column_stack([sp_, Mp@V[:, -new:]]); sm_ = np.column_stack([sm_, Mm@V[:, -new:]])
        w, u, x = paired_solve(V.T@sp_, V.T@sm_)
        w, u, x = w[:k], u[:, :k], x[:, :k]
        P, Q = V@u, V@x
        rp, rm = sp_@u-Q*w, sm_@x-P*w
        res = np.sqrt(np.sum(rp**2+rm**2, axis=0))
        assert np.all(w >= wex[:k]-1e-9) and (last is None or np.all(w <= last+1e-10))
        assert max(abs(V.T@rp).max(), abs(V.T@rm).max()) < 1e-9
        bnd = np.sqrt(np.sum(rp*(Mpi@rp)+rm*(Mmi@rm), axis=0)/(2*w))/w
        assert np.all(abs(1/w[:, None]-1/wex).min(axis=1) <= bnd+1e-10)
        last = w; hist.append((V.shape[1], w[0], res[0]))
        todo = np.where(res > tol)[0]
        if len(todo) == 0:
            assert abs(w[:, None]-wex).min(axis=1).max() < 1e-7
            return w, P, Q, V, hist
        raw = [r for j in todo for r in (rp[:, j], rm[:, j])]
        if diag is None: cands = raw
        else:
            a, b, R = diag
            cands = [R@t for j in todo for t in precondition(R.T@rp[:, j], R.T@rm[:, j], w[j], a, b)]
        V, new = extend(V, cands)
        if new == 0: V, new = extend(V, raw)
        assert new > 0
    raise AssertionError('not converged')
def missed(w):
    s = w[-1]-1e-6; c = inertia(s)
    assert c == np.sum(wex < s)
    return c-int(np.sum(w < s))
weight = lambda Pr, V: np.sum((Pr@V)**2, axis=0).max()

print(f"input: B-F {bond:.2f} Angstrom, AOs {nmo}, valence occ {nval}, vir {nvir}, pairs {n}")
print(f"HF energy {mf.e_tot:.6f} hartree; 1 hartree = {EV:.6f} eV")
hi, lo = ncore+np.argmax(qp[o]), nocc+np.argmin(qp[v])
print(f"QP HOMO {orb_irrep(hi)} {qp[hi]*EV:.3f} eV, LUMO {orb_irrep(lo)} {qp[lo]*EV:.3f} eV, gap {(qp[lo]-qp[hi])*EV:.3f} eV")
print(f"Sigma_HOMO(midgap): poles {sigma(nocc-1, mid)[0]:.7f}, quadrature {quad:.7f} hartree")
print(f"lowest eig A+B {np.linalg.eigvalsh(Mp)[0]:.5f}, A-B {np.linalg.eigvalsh(Mm)[0]:.5f} hartree")
print("irrep dimensions: " + ", ".join(f"{G} {round(np.trace(proj[G]))}" for G in chi))
print(f"commutator with D3h elements: gaps {c_gap:.1e}, diag {c_diag:.4f}; diag with projectors {c_adapt:.1e} hartree")
print(f"e'xe' block of A+B: a1 {a1:.5f}, a2 {a2:.5f}, e {ee:.5f}; diagonal " + " ".join(f"{x:.5f}" for x in dblk) + " hartree")
print(f"rotation {theta:.4f} rad, projector commutators: " + ", ".join(f"{G} {c_rot[G]:.1e}" for G in chi) + " hartree")
for j in range(12): print(f"exact root {j+1}: {wex[j]:.6f} hartree {wex[j]*EV:.4f} eV {lex[j]} f={fex[j]:.5f}")
jb = int(np.argmax(fex > 1e-6)); print(f"first bright root: number {jb+1}, {wex[jb]*EV:.4f} eV")

# ---- stationarity, unpaired counterexample
a, b = rng.normal(size=n), rng.normal(size=n)
def thouless(h):
    P, Q = Pex[:, 0]+h*a, Qex[:, 0]+h*b
    return (P@Mp@P+Q@Mm@Q)/(2*P@Q)-wex[0]
ratio = thouless(2e-4)/thouless(1e-4); assert abs(ratio-4) < 0.02
print(f"Thouless error ratio on doubling the vector error: {ratio:.4f}")
Z = np.linalg.qr(rng.normal(size=(2*n, 8)))[0]
unp = abs(np.linalg.eigvals(Z.T@H@Z)).min()
Vz = np.linalg.qr(np.hstack([Z[:n], Z[n:]]))[0]
prd = paired_solve(Vz.T@Mp@Vz, Vz.T@Mm@Vz)[0][0]
assert unp < wex[0] < prd
print(f"8 random vectors, smallest |eigenvalue|: unpaired {unp:.4f}, paired {prd:.4f} hartree")

# ---- preconditioner
d_, w_, x_, y_, rx, ry = sp.symbols('d w x y rx ry')
sol = sp.solve([d_*(x_+y_)-w_*(x_-y_)+rx+ry, d_*(x_-y_)-w_*(x_+y_)+rx-ry], [x_, y_])
assert sp.simplify(sol[x_]+rx/(d_-w_)) == 0 and sp.simplify(sol[y_]+ry/(d_+w_)) == 0
def prec_error(lam, w=0.1):
    big = np.block([[np.diag(dp)+lam*(Mp-np.diag(dp)), -w*I], [-w*I, np.diag(dm)+lam*(Mm-np.diag(dm))]])
    return np.linalg.norm(np.linalg.solve(big, -np.r_[a, b])-np.r_[precondition(a, b, w, dp, dm)])
assert prec_error(0.0) < 1e-10
r1 = prec_error(2e-3)/prec_error(1e-3); assert abs(r1-2) < 0.05
print(f"preconditioner error: {prec_error(0.0):.1e} at zero coupling, ratio {r1:.4f} on doubling")
order = np.argsort(delta, kind='stable')
V0 = I[:, order[:12]]
w, u, x = paired_solve(V0.T@Mp@V0, V0.T@Mm@V0)
w0, P0, Q0 = w[0], V0@u[:, 0], V0@x[:, 0]
rp, rm = Mp@P0-w0*Q0, Mm@Q0-w0*P0
full = np.linalg.solve(np.block([[Mp, -w0*I], [-w0*I, Mm]]), -np.r_[rp, rm])
assert abs(full+np.r_[P0, Q0]).max() < 1e-6
tp, tq = precondition(rp, rm, w0, dp, dm); i = np.argmax(abs(tp))
print(f"largest component: w {w0:.6f}, d+ {dp[i]:.6f}, d- {dm[i]:.6f}, gap {delta[i]:.6f} hartree")
print(f"  r+ {rp[i]:.6f}, r- {rm[i]:.6f} hartree, den {dp[i]*dm[i]-w0**2:.6f} hartree^2, dP {tp[i]:.6f}, dQ {tq[i]:.6f}")
size = {}
for name, dg in (('none', None), ('gaps', GAPS), ('diag', DIAG)):
    w, P, Q, V, hist = davidson(V0, 4, dg); size[name] = V.shape[1]
    print(f"12 unit seeds, 4 roots, prec {name}: iterations {len(hist)}, basis {V.shape[1]}, missed {missed(w)}")
assert size['gaps'] < size['none'] and size['diag'] < size['none']
for it, (m, w1, r) in enumerate(hist[:4]):
    print(f"  diag iter {it+1}: basis {m}, w1 {w1:.8f} hartree, above exact {w1-wex[0]:.1e}, residual {r:.1e}")

# ---- symmetry-poor guesses
def report(name, seeds, dg, k=4):
    w, P, Q, V, hist = davidson(seeds, k, dg); m = missed(w)
    print(name+": "+", ".join(f"{w[j]*EV:.4f} {label(P[:, j], Q[:, j])}" for j in range(k))+f" eV; missed {m}")
    print(f"  basis {V.shape[1]}, max weight: "+", ".join(f"{G} {weight(proj[G], V):.1e}" for G in chi))
    return w, V, m
dseeds = np.hstack([dip, dip/delta[:, None]**2])
w, V, m_gap = report("dipole seeds, gaps", dseeds, GAPS)
assert weight(dark, V) < 1e-6 and m_gap > 0 and w[0] > wex[0]+1e-4
w, V, m_diag = report("dipole seeds, diag", dseeds, DIAG)
assert weight(dark, V) < 1e-6 and m_diag > 0 and w[0] > wex[0]+1e-4
zseeds = dseeds[:, [2, 5]]
w, V, m = report("z seeds, diag adapted", zseeds, DIAG, 2)
assert weight(I-proj['A2"'], V) < 1e-6
w, V, m = report("z seeds, diag rotated", zseeds, ROTATED, 2)
assert weight(proj['A1"'], V) > 1e-4 and weight(I-proj['A1"']-proj['A2"'], V) < 1e-6
noisy = np.column_stack([z_noisy, z_noisy/delta**2])
seed_weight = weight(proj["E'"], noisy/np.linalg.norm(noisy, axis=0))
w, V, m = report("noisy z seeds, diag rotated", noisy, ROTATED, 2)
growth = weight(proj["E'"], V)/seed_weight
assert 0 < seed_weight < 1e-14 and growth > 1e6
print(f"  E' weight in the noisy seeds {seed_weight:.1e}, growth factor {growth:.1e}")
w, V, m_unit = report("4 lowest-gap seeds, gaps", I[:, order[:4]], GAPS)
absent = sum((proj[G] for G in chi if weight(proj[G], I[:, order[:4]]) < 1e-12), np.zeros((n, n)))
assert weight(absent, V) < 1e-6
noise = rng.normal(size=dseeds.shape)
mixed = dseeds/np.linalg.norm(dseeds, axis=0)+0.1*noise/np.linalg.norm(noise, axis=0)
w, V, m_rand = report("dipole + 0.1 random, gaps", mixed, GAPS)
assert m_rand < m_gap

# ---- one run per irrep, merged and certified
found, tops, total = [], [], 0
for G in chi:
    k, Vs = 2*dim[G], np.zeros((n, 0))
    for pos, i in enumerate(order):
        if Vs.shape[1] >= 2*k and delta[i]-delta[order[pos-1]] > 1e-9: break
        if np.linalg.norm(proj[G][:, i]) > 1e-8: Vs = extend(Vs, [proj[G][:, i]])[0]
    w, P, Q, V, hist = davidson(Vs, k, GAPS)
    assert weight(I-proj[G], V) < 1e-6
    found += list(w); tops.append(w[-1]); total += V.shape[1]
    print(f"irrep {G}: "+", ".join(f"{x*EV:.4f}" for x in w)+f" eV, basis {V.shape[1]}")
cut = min(tops)+1e-6
merged = np.sort([x for x in found if x < cut])
assert len(merged) == inertia(cut) and abs(merged-wex[:len(merged)]).max() < 1e-7
print(f"merged: {len(merged)} roots up to {cut*EV:.4f} eV, inertia count {inertia(cut)}, total basis {total}")
print("no test failed")
```

It prints:

```
input: B-F 1.31 Angstrom, AOs 36, valence occ 12, vir 20, pairs 240
HF energy -323.083827 hartree; 1 hartree = 27.211386 eV
QP HOMO A2' -16.060 eV, LUMO A2" 4.089 eV, gap 20.149 eV
Sigma_HOMO(midgap): poles 0.0649871, quadrature 0.0649871 hartree
lowest eig A+B 0.42556, A-B 0.41706 hartree
irrep dimensions: A1' 28, A2' 22, E' 100, A1" 12, A2" 18, E" 60
commutator with D3h elements: gaps 0.0e+00, diag 0.0640; diag with projectors 6.7e-16 hartree
e'xe' block of A+B: a1 1.42004, a2 1.12422, e 1.12478; diagonal 1.27241 1.12450 1.12450 1.27241 hartree
rotation 0.3927 rad, projector commutators: A1' 1.8e-02, A2' 1.8e-02, E' 6.7e-16, A1" 5.4e-03, A2" 5.4e-03, E" 4.4e-16 hartree
exact root 1: 0.421771 hartree 11.4770 eV A1" f=0.00000
exact root 2: 0.455428 hartree 12.3928 eV E" f=0.00000
exact root 3: 0.455428 hartree 12.3928 eV E" f=0.00000
exact root 4: 0.479517 hartree 13.0483 eV E' f=0.06475
exact root 5: 0.479517 hartree 13.0483 eV E' f=0.06475
exact root 6: 0.498959 hartree 13.5774 eV A2' f=0.00000
exact root 7: 0.522490 hartree 14.2177 eV E" f=0.00000
exact root 8: 0.522490 hartree 14.2177 eV E" f=0.00000
exact root 9: 0.549639 hartree 14.9564 eV E' f=0.23717
exact root 10: 0.549639 hartree 14.9564 eV E' f=0.23717
exact root 11: 0.571517 hartree 15.5518 eV A1' f=0.00000
exact root 12: 0.573085 hartree 15.5944 eV E" f=0.00000
first bright root: number 4, 13.0483 eV
Thouless error ratio on doubling the vector error: 4.0005
8 random vectors, smallest |eigenvalue|: unpaired 0.0162, paired 1.5066 hartree
preconditioner error: 2.9e-15 at zero coupling, ratio 1.9994 on doubling
largest component: w 0.428404, d+ 0.776318, d- 0.775887, gap 1.066746 hartree
  r+ 0.041039, r- 0.041866 hartree, den 0.418805 hartree^2, dP -0.118855, dQ -0.119585
12 unit seeds, 4 roots, prec none: iterations 17, basis 97, missed 0
12 unit seeds, 4 roots, prec gaps: iterations 8, basis 58, missed 0
12 unit seeds, 4 roots, prec diag: iterations 7, basis 48, missed 0
  diag iter 1: basis 12, w1 0.42840425 hartree, above exact 6.6e-03, residual 9.1e-02
  diag iter 2: basis 20, w1 0.42177905 hartree, above exact 8.4e-06, residual 4.3e-03
  diag iter 3: basis 28, w1 0.42177066 hartree, above exact 1.1e-08, residual 1.6e-04
  diag iter 4: basis 36, w1 0.42177065 hartree, above exact 2.1e-12, residual 2.8e-06
dipole seeds, gaps: 13.0483 E', 13.0483 E', 14.9564 E', 14.9564 E' eV; missed 6
  basis 70, max weight: A1' 9.9e-16, A2' 1.5e-19, E' 1.0e+00, A1" 8.9e-89, A2" 1.0e+00, E" 3.0e-29
dipole seeds, diag: 13.0483 E', 13.0483 E', 14.9564 E', 14.9564 E' eV; missed 6
  basis 60, max weight: A1' 4.6e-17, A2' 2.3e-20, E' 1.0e+00, A1" 1.2e-86, A2" 1.0e+00, E" 2.6e-27
z seeds, diag adapted: 16.7528 A2", 17.8468 A2" eV; missed 15
  basis 18, max weight: A1' 0.0e+00, A2' 0.0e+00, E' 0.0e+00, A1" 1.7e-83, A2" 1.0e+00, E" 1.5e-24
z seeds, diag rotated: 11.4770 A1", 16.7528 A2" eV; missed 12
  basis 30, max weight: A1' 0.0e+00, A2' 0.0e+00, E' 0.0e+00, A1" 9.8e-01, A2" 1.0e+00, E" 5.0e-17
noisy z seeds, diag rotated: 11.4770 A1", 16.7528 A2" eV; missed 12
  basis 30, max weight: A1' 1.5e-31, A2' 1.7e-32, E' 6.8e-02, A1" 9.8e-01, A2" 1.0e+00, E" 3.6e-17
  E' weight in the noisy seeds 6.0e-27, growth factor 1.1e+25
4 lowest-gap seeds, gaps: 11.4770 A1", 12.3928 E", 13.0483 E', 13.0483 E' eV; missed 1
  basis 60, max weight: A1' 1.6e-20, A2' 5.0e-22, E' 1.0e+00, A1" 1.0e+00, A2" 0.0e+00, E" 1.0e+00
dipole + 0.1 random, gaps: 11.4770 A1", 12.3928 E", 12.3928 E", 13.0483 E' eV; missed 0
  basis 106, max weight: A1' 5.2e-01, A2' 2.7e-01, E' 9.9e-01, A1" 4.3e-01, A2" 9.9e-01, E" 6.9e-01
irrep A1': 15.5518, 18.8489 eV, basis 22
irrep A2': 13.5774, 20.1162 eV, basis 20
irrep E': 13.0483, 13.0483, 14.9564, 14.9564 eV, basis 52
irrep A1": 11.4770, 19.2565 eV, basis 12
irrep A2": 16.7528, 17.8468 eV, basis 16
irrep E": 12.3928, 12.3928, 14.2177, 14.2177 eV, basis 44
merged: 8 roots up to 14.2177 eV, inertia count 8, total basis 166
no test failed
```
